# Cholesky Orbitals and Active-Atom Partitioning for Multilevel Hartree–Fock: test program

```python
# Result under test: pivoted Cholesky decomposition of an idempotent AO density
# matrix D (D S D = D, S = AO overlap) gives S-orthonormal occupied orbitals L.
# Pivots restricted to active atoms split D into two orthogonal projectors,
# D = D_A + D_B, which are the starting point of multilevel Hartree-Fock (MLHF).
# D is the density of one spin; the closed-shell total density is P = 2 D.
# h = one-electron matrix, G(P) = Coulomb minus half exchange.
# Locality is not guaranteed by the algebra; it is measured here.
import numpy as np
from scipy.linalg import eigh, expm
from pyscf import gto, scf, lib

lib.num_threads(1)


def pivoted_cholesky(density, allowed, threshold):
    """Largest-diagonal pivots from 'allowed', until all are <= threshold.

    Diagonals equal to within rounding count as tied; the lowest index wins.
    """
    residual = density.copy()
    allowed = np.sort(np.asarray(allowed))
    columns, pivots, values = [], [], []
    while len(pivots) < len(allowed):
        diagonal = np.diag(residual)[allowed]
        if diagonal.max() <= threshold:
            break
        tied = diagonal >= diagonal.max() * (1 - 1e-10)
        p = allowed[np.argmax(tied)]
        value = residual[p, p]
        v = residual[:, p] / np.sqrt(value)
        residual = residual - np.outer(v, v)
        columns.append(v)
        pivots.append(int(p))
        values.append(value)
    return np.array(columns).T, pivots, np.array(values), residual


# ---------------------------------------------------------------- molecule
bond = 1.50
mol = gto.M(atom=[["Si", (0, 0, 0)], ["O", (0, 0, bond)], ["O", (0, 0, -bond)]],
            basis="6-31g", unit="Angstrom", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-12
mf.conv_tol_grad = 1e-7
mf.max_cycle = 200
mf.kernel()
assert mf.converged
S = mol.intor("int1e_ovlp")
h = mf.get_hcore()
V_nn = mol.energy_nuc()
n_ao = mol.nao
n_occ = mol.nelectron // 2
all_aos = np.arange(n_ao)
first, last = mol.aoslice_by_atom()[1][2:4]
active_aos = np.arange(first, last)
labels = [" ".join(s.split()) for s in mol.ao_labels()]


def G(P):
    return np.asarray(mf.get_veff(mol, P))


def electronic(D):
    P = 2 * D
    return np.sum(h * P) + 0.5 * np.sum(P * G(P))


def total_energy(D):
    return electronic(D) + V_nn


C = np.asarray(mf.mo_coeff)[:, :n_occ]
D = C @ C.T

# ------------------------------------------------- complete decomposition
L, pivots, values, rest = pivoted_cholesky(D, all_aos, 1e-8)
ortho_error = np.abs(L.T @ S @ L - np.eye(L.shape[1])).max()
rebuild_error = np.abs(L @ L.T - D).max()
assert L.shape[1] == n_occ
assert ortho_error < 1e-9 and rebuild_error < 1e-10
lambda_max = np.linalg.eigvalsh(S)[-1]
remaining = n_occ - np.arange(n_occ)
assert np.all(values >= remaining / (n_ao * lambda_max))
for k in range(1, n_occ):
    assert np.abs(L[pivots[:k], k]).max() < 1e-9

# Independent road: in the space still left, find by diagonalization the
# normalized orbital with the largest squared coefficient on the pivot AO.
space = C.copy()
greedy_error = 0.0
for k, p in enumerate(pivots):
    w, U = np.linalg.eigh(np.outer(space[p], space[p]))
    best = space @ U[:, -1]
    best = best * np.sign(best[p])
    greedy_error = max(greedy_error, np.abs(best - L[:, k]).max())
    space = space @ U[:, :-1]
assert greedy_error < 1e-8

# A superposition of atomic densities is not idempotent: the theorem must fail.
P_atoms = np.array(mf.get_init_guess(mol, "minao"))
L_bad = pivoted_cholesky(P_atoms / 2, all_aos, 1e-8)[0]
bad_error = np.abs(L_bad.T @ S @ L_bad - np.eye(L_bad.shape[1])).max()
assert bad_error > 0.1

# ---------------------------------------------------------------- locality
r_ao = mol.intor("int1e_r")
r2_ao = mol.intor("int1e_r2")


def mean_spread(X):
    centres = np.einsum("mi,xmn,ni->xi", X, r_ao, X, optimize=True)
    return (np.sum(X * (r2_ao @ X)) - np.sum(centres**2)) / X.shape[1]


def boys_sweeps(X, sweeps=100):
    """Pair rotations, each of which lowers the total orbital spread."""
    X = X.copy()
    r = np.array([X.T @ m @ X for m in r_ao])
    for _ in range(sweeps):
        largest = 0.0
        for i in range(X.shape[1]):
            for j in range(i + 1, X.shape[1]):
                d = (r[:, i, i] - r[:, j, j]) / 2
                o = r[:, i, j]
                t = 0.25 * np.arctan2(2 * d @ o, d @ d - o @ o)
                c, s = np.cos(t), np.sin(t)
                R = np.array([[c, -s], [s, c]])
                ij = [i, j]
                X[:, ij] = X[:, ij] @ R
                r[:, :, ij] = r[:, :, ij] @ R
                r[:, ij, :] = R.T @ r[:, ij, :]
                largest = max(largest, abs(t))
        if largest < 1e-8:
            break
    return X


X_boys = boys_sweeps(L)
assert np.abs(X_boys @ X_boys.T - D).max() < 1e-9
spread_canonical = mean_spread(C)
spread_cholesky = mean_spread(L)
spread_boys = mean_spread(X_boys)
assert spread_boys <= spread_cholesky + 1e-9
assert spread_cholesky < spread_canonical


def chain_spread(n_sites, weak_hopping):
    """Half-filled open chain, orthonormal sites, hoppings 1 and weak.

    All diagonals of the density start equal; the tie rule of the pivot
    routine keeps the pivots on one sublattice, where each orbital is
    sqrt(2) times a column of the original density.
    """
    hop = np.where(np.arange(n_sites - 1) % 2 == 0, 1.0, weak_hopping)
    H = -np.diag(hop, 1) - np.diag(hop, -1)
    occ = np.linalg.eigh(H)[1][:, :n_sites // 2]
    Dc = occ @ occ.T
    X, piv, _, _ = pivoted_cholesky(Dc, np.arange(n_sites), 1e-8)
    assert X.shape[1] == n_sites // 2
    assert np.abs(X - np.sqrt(2) * Dc[:, piv]).max() < 1e-8
    x = np.arange(n_sites)
    return np.mean(x**2 @ X**2 - (x @ X**2)**2)


gapped = [chain_spread(n, 0.5) for n in (100, 200)]
uniform = [chain_spread(n, 1.0) for n in (100, 200)]
assert abs(gapped[1] / gapped[0] - 1) < 0.05
assert 1.7 < uniform[1] / uniform[0] < 2.3

# --------------------------------------------------- active-atom partition
threshold = 0.05
L_A, piv_A, val_A, D_B = pivoted_cholesky(D, active_aos, threshold)
n_A = L_A.shape[1]
D_A = L_A @ L_A.T
partition_error = max(np.abs(D_A @ S @ D_A - D_A).max(),
                      np.abs(D_B @ S @ D_B - D_B).max(),
                      np.abs(D_A @ S @ D_B).max())
assert 0 < n_A < n_occ and partition_error < 1e-9
assert abs(np.sum(D_A * S) - n_A) < 1e-9
pop_A = 2 * np.sum((D_A * S)[active_aos])
pop_B = 2 * np.sum((D_B * S)[active_aos])

L_all, piv_all, val_all, D_left = pivoted_cholesky(D, active_aos, 1e-10)
block = D[np.ix_(active_aos, active_aos)]
rank_AA = int(np.sum(np.linalg.eigvalsh(block) > 1e-10))
assert L_all.shape[1] == rank_AA
assert np.abs(D_left[active_aos]).max() < 1e-7

E_A, E_B = electronic(D_A), electronic(D_B)
E_AB = np.sum(2 * D_A * G(2 * D_B))
assert abs(E_A + E_B + E_AB + V_nn - mf.e_tot) < 1e-8

# ------------------------------------------------- multilevel Hartree-Fock
s_val, s_vec = np.linalg.eigh(S)
S_half = (s_vec * np.sqrt(s_val)) @ s_vec.T
S_inv_half = (s_vec / np.sqrt(s_val)) @ s_vec.T


def multilevel_hf(D_frozen, n_active):
    """SCF for the active orbitals in the complement of a frozen density."""
    w, V = np.linalg.eigh(S_half @ D_frozen @ S_half)
    Q = S_inv_half @ V[:, w < 0.5]
    h_emb = h + G(2 * D_frozen)
    accelerator = lib.diis.DIIS(mol)
    F, d = h_emb, None
    for _ in range(200):
        Fq = Q.T @ F @ Q
        if d is not None:
            error = Fq @ d - d @ Fq
            if np.abs(error).max() < 1e-8:
                break
            Fq = accelerator.update(Fq, xerr=error)
        U = np.linalg.eigh(Fq)[1]
        d = U[:, :n_active] @ U[:, :n_active].T
        F = h_emb + G(2 * Q @ d @ Q.T)
    else:
        raise AssertionError("multilevel SCF did not converge")
    return Q @ U[:, :n_active], Q @ U[:, n_active:], F


def slope(energy_of_angle, step=0.01):
    f = energy_of_angle
    return (8 * (f(step) - f(-step)) - (f(2 * step) - f(-2 * step))) / (12 * step)


# Start: one diagonalization of the Fock matrix of superposed atoms.
C0 = eigh(h + G(P_atoms), S)[1][:, :n_occ]
D0 = C0 @ C0.T
E_start = total_energy(D0)
L0_A, _, val0_A, D0_B = pivoted_cholesky(D0, active_aos, threshold)
n0_A = L0_A.shape[1]
occ, virt, F_ml = multilevel_hf(D0_B, n0_A)
E_ml = total_energy(occ @ occ.T + D0_B)
assert mf.e_tot - 1e-8 <= E_ml <= E_start + 1e-8

# Finite rotations: active orbitals are stationary, frozen ones are not.
rng = np.random.default_rng(1)
kappa = rng.normal(size=(virt.shape[1], n0_A))
kappa /= np.linalg.norm(kappa)
K = np.zeros((n0_A + virt.shape[1],) * 2)
K[n0_A:, :n0_A] = kappa
K[:n0_A, n0_A:] = -kappa.T
orbitals = np.hstack([occ, virt])


def rotate_active(angle):
    X = (orbitals @ expm(angle * K))[:, :n0_A]
    return total_energy(X @ X.T + D0_B)


slope_active = slope(rotate_active)
assert abs(slope_active) < 1e-5
L0_B = pivoted_cholesky(D0_B, all_aos, 1e-8)[0]
assert L0_B.shape[1] == n_occ - n0_A
F_ib = L0_B.T @ F_ml @ virt
i, b = np.unravel_index(np.argmax(np.abs(F_ib)), F_ib.shape)


def rotate_frozen(angle):
    X = L0_B.copy()
    X[:, i] = np.cos(angle) * L0_B[:, i] + np.sin(angle) * virt[:, b]
    return total_energy(occ @ occ.T + X @ X.T)


slope_frozen = slope(rotate_frozen)
assert abs(slope_frozen - 4 * F_ib[i, b]) < 1e-4
assert abs(slope_frozen) > 1e-3

# With the converged environment frozen, full Hartree-Fock must come back.
occ_ref, _, _ = multilevel_hf(D_B, n_A)
E_ref = total_energy(occ_ref @ occ_ref.T + D_B)
assert abs(E_ref - mf.e_tot) < 1e-7

# ------------------------------------------------------------------ output
print("SiO2 molecule, linear, RHF/6-31G")
print(f"Si-O distance: {bond:.2f} angstrom")
print(f"AOs: {n_ao}, occupied orbitals: {n_occ}")
print(f"AOs on active O: {len(active_aos)}")
print("Complete decomposition")
print(f"largest, smallest pivot: {values.max():.4f}, {values.min():.4f}")
print(f"lower bound, last pivot: {1 / (n_ao * lambda_max):.5f}")
print(f"orthonormality error: {ortho_error:.1e}")
print(f"error rebuilding D: {rebuild_error:.1e}")
print(f"error vs greedy maximization: {greedy_error:.1e}")
print(f"orthonormality error, superposed atoms: {bad_error:.3f}")
print("Mean orbital spread (bohr^2)")
print(f"canonical: {spread_canonical:.3f}")
print(f"Cholesky: {spread_cholesky:.3f}")
print(f"Boys from Cholesky start: {spread_boys:.3f}")
print("Chain spread (site spacing^2), 100 and 200 sites")
print(f"hoppings 1, 0.5: {gapped[0]:.4f}, {gapped[1]:.4f}")
print(f"hoppings 1, 1: {uniform[0]:.3f}, {uniform[1]:.3f}")
print("Active pivots of converged D: AO, residual diagonal")
for k, (p, value) in enumerate(zip(piv_all, val_all), 1):
    print(f"{k}: {labels[p]}, {value:.6f}")
print(f"threshold: {threshold:.2f}")
print(f"active orbitals at threshold: {n_A}")
print(f"active orbitals at zero residual: {L_all.shape[1]}")
print(f"projector partition error: {partition_error:.1e}")
print(f"Mulliken electrons on active O from D_A: {pop_A:.4f}")
print(f"Mulliken electrons on active O from D_B: {pop_B:.4f}")
print("Energy partition of converged D (hartree)")
print(f"E_A: {E_A:.6f}")
print(f"E_B: {E_B:.6f}")
print(f"interaction A-B: {E_AB:.6f}")
print(f"nuclear repulsion: {V_nn:.6f}")
print("Multilevel Hartree-Fock (hartree)")
print(f"active orbitals from starting D: {n0_A}")
print(f"smallest accepted pivot: {val0_A.min():.4f}")
print(f"starting energy: {E_start:.6f}")
print(f"multilevel energy: {E_ml:.6f}")
print(f"full RHF energy: {mf.e_tot:.6f}")
print(f"multilevel minus full: {E_ml - mf.e_tot:.6f}")
print(f"start minus multilevel: {E_start - E_ml:.6f}")
print(f"active slope (hartree/rad): {slope_active:.1e}")
print(f"largest frozen slope (hartree/rad): {slope_frozen:.5f}")
print(f"4 F_ib for that pair (hartree): {4 * F_ib[i, b]:.5f}")
print(f"converged D_B frozen, error: {abs(E_ref - mf.e_tot):.1e}")
print("ALL CHECKS PASSED")
```

Printed output:

```
SiO2 molecule, linear, RHF/6-31G
Si-O distance: 1.50 angstrom
AOs: 31, occupied orbitals: 15
AOs on active O: 9
Complete decomposition
largest, smallest pivot: 1.1365, 0.2947
lower bound, last pivot: 0.01040
orthonormality error: 2.4e-15
error rebuilding D: 2.2e-16
error vs greedy maximization: 8.7e-16
orthonormality error, superposed atoms: 0.654
Mean orbital spread (bohr^2)
canonical: 6.195
Cholesky: 2.094
Boys from Cholesky start: 1.416
Chain spread (site spacing^2), 100 and 200 sites
hoppings 1, 0.5: 0.5737, 0.5785
hoppings 1, 1: 17.235, 34.514
Active pivots of converged D: AO, residual diagonal
1: 1 O 1s, 1.045087
2: 1 O 3s, 0.352909
3: 1 O 2px, 0.335634
4: 1 O 2py, 0.335634
5: 1 O 2pz, 0.231021
6: 1 O 2s, 0.004764
7: 1 O 3px, 0.002485
8: 1 O 3py, 0.002485
9: 1 O 3pz, 0.000150
threshold: 0.05
active orbitals at threshold: 5
active orbitals at zero residual: 9
projector partition error: 2.3e-15
Mulliken electrons on active O from D_A: 8.7452
Mulliken electrons on active O from D_B: 0.0126
Energy partition of converged D (hartree)
E_A: -140.915091
E_B: -445.093308
interaction A-B: 57.234314
nuclear repulsion: 90.312911
Multilevel Hartree-Fock (hartree)
active orbitals from starting D: 5
smallest accepted pivot: 0.2744
starting energy: -438.291575
multilevel energy: -438.380572
full RHF energy: -438.461174
multilevel minus full: 0.080602
start minus multilevel: 0.088997
active slope (hartree/rad): -7.7e-10
largest frozen slope (hartree/rad): 0.42611
4 F_ib for that pair (hartree): 0.42611
converged D_B frozen, error: 1.6e-12
ALL CHECKS PASSED
```
